# Turnbull coefficient of copper undercooled by 236 K

## Data and task

One droplet of a model copper melt is held at a fixed undercooling $\Delta T=T_m-T$ until it freezes. It is then remelted, and the hold is repeated. The readings below were made for this exercise and rounded as data are. The clock starts when the hold temperature is reached.

| Hold | $\Delta T$ (K) | Mean waiting time $\tau$ (s) | Freezings $n$ |
|---|---|---|---|
| a (maximum undercooling) | 236 | 2.0 | 100 |
| b | 226 | 410 | 100 |

Each $\Delta T$ has an independent standard error $\sigma_T=$ 0.3 K. The droplet diameter, 50 µm, is taken as free of error.

The model's assumed parameters are the melting temperature $T_m=$ 1360 K, the molar heat of fusion $\Delta H_f=$ 13.0 kJ/mol and the molar volume of the crystal $V_m=$ 7.6 cm³/mol.

**Find** the Turnbull coefficient $\alpha$, the interface energy $\gamma$ and the nucleation prefactor $J_0$, with their errors.

## Model

The coefficient is defined by

$$\gamma=\frac{\alpha\,\Delta H_f}{N_A^{1/3}V_m^{2/3}} .$$

The premises are:

- Nucleation is homogeneous and steady, and the first nucleus freezes the droplet.
- The nucleus is a strain-free sphere with isotropic $\gamma$.
- $\gamma$, $\Delta H_f$, the entropy of fusion $\Delta S_f=\Delta H_f/T_m$ and $J_0$ do not depend on temperature.

Write $\theta=T/T_m$ and $u=1-\theta=\Delta T/T_m$. The free energy gained per volume of crystal is $g=\Delta H_f u/V_m$. A nucleus of radius $r$ costs

$$\Delta G(r)=4\pi r^2\gamma-\tfrac{4\pi}{3}r^3g ,$$

which has its maximum at $r^*=2\gamma/g$, with height $\Delta G^*=16\pi\gamma^3/(3g^2)$. Inserting $\gamma$ and $g$ cancels $V_m$. Division by $k_BT$, with $R=N_Ak_B$, gives

$$\frac{\Delta G^*}{k_BT}=Bx,\qquad B=\frac{16\pi}{3}\,\alpha^3\,\frac{\Delta S_f}{R},\qquad x=\frac{1}{\theta(1-\theta)^2}=\frac{1}{(1-u)u^2}.$$

The rate per volume is $J=J_0e^{-Bx}$. In a droplet of volume $V$ the waiting times are exponentially distributed with mean $\tau=1/(JV)$. Hence, with $t_0=1$ s,

$$\ln(\tau/t_0)=Bx-Y,\qquad Y=\ln(J_0Vt_0).$$

This is a straight line in $x$. Its slope holds $\alpha$ and its intercept holds $J_0$.

## Inversion

The undercoolings give $x_a=$ 40.18 and $x_b=$ 43.43. Subtracting the two lines removes $Y$:

$$B=\frac{\ln(\tau_b/\tau_a)}{x_b-x_a},\qquad Y=Bx_a-\ln(\tau_a/t_0).$$

The results are $B=$ 1.64 and $Y=$ 65.2. With $\Delta S_f/R=$ 1.15,

$$\alpha=\left(\frac{3B}{16\pi\,\Delta S_f/R}\right)^{1/3}$$

gives $\alpha=$ 0.440. The definition then gives $\gamma=$ 0.175 J/m², and $J_0=e^Y/(Vt_0)$ gives 3 × 10⁴¹ m⁻³ s⁻¹. The barrier at maximum undercooling is $Bx_a=$ 65.8 in units of $k_BT$.

## How errors carry through

An exponential distribution has a standard deviation equal to its mean. The mean of $n$ independent waits therefore has relative standard error $1/\sqrt n$, which to first order is the error of $\ln\tau$.

An error $\delta u$ shifts $x$ by $x'\delta u$, where

$$x'=\frac{dx}{du}=-\frac{2-3u}{u^3(1-u)^2}.$$

Linearising the line at hold $i$ gives

$$x_i\,\delta B-\delta Y=e_i,\qquad e_i=\delta\ln\tau_i-Bx_i'\,\delta u_i .$$

So each hold has one effective error, with variance

$$\sigma_i^2=\frac1n+\left(\frac{Bx_i'\sigma_T}{T_m}\right)^2 .$$

Here $\sigma_a=$ 0.180 and $\sigma_b=$ 0.197. At both holds the temperature term is larger than the counting term. Solving the two linear equations for independent $e_a$ and $e_b$ gives

$$\sigma_B=\frac{\sqrt{\sigma_a^2+\sigma_b^2}}{x_b-x_a},\qquad
\sigma_Y=\frac{\sqrt{x_a^2\sigma_b^2+x_b^2\sigma_a^2}}{x_b-x_a}.$$

Since $\alpha\propto B^{1/3}$, the relative error of $\alpha$ is one third of that of $B$. With the assumed parameters held fixed, $\gamma$ has the same relative error as $\alpha$.

| Quantity | Inferred value | Standard error |
|---|---|---|
| $B$ | 1.64 | 0.08 |
| $\alpha$ | 0.440 | 0.007 |
| $\gamma$ (J/m²) | 0.175 | 0.003 |
| $Y$ | 65.2 | 3.4 |

The error of $Y$ is an error of $\ln J_0$, so one standard error multiplies or divides $J_0$ by 31. The same data thus fix $\alpha$ to 1.7 % but leave the prefactor uncertain by that factor.

The assumed heat of fusion enters separately. At fixed $T_m$ and $B$, $\alpha\propto\Delta H_f^{-1/3}$ and $\gamma\propto\Delta H_f^{2/3}$. A small fractional error $\varepsilon$ in $\Delta H_f$ changes $\alpha$ by the fraction $-\varepsilon/3$ and $\gamma$ by $+2\varepsilon/3$.

## With the maximum undercooling alone

Without hold b, the barrier $W=\Delta G^*/(k_BT)$ has to be supplied:

$$\alpha=\left[\frac{3W\theta(1-\theta)^2}{16\pi\,\Delta S_f/R}\right]^{1/3}.$$

At $\theta=$ 0.826, assumed barriers of $W=$ 60 and 70 give $\alpha=$ 0.426 and 0.449. The value inferred from both holds lies between them.